# Nitrogen pressure and the vacancy formation energy in GaN: test program

```python
"""
Result under test: at fixed temperature T and fixed Fermi level, the formation
energy of a nitrogen vacancy in GaN in exchange with ideal N2 gas falls by
    D = (k T / 2) ln(p_high / p_low)
when the N2 pressure drops from p_high to p_low.
k: Boltzmann constant; mu_N: chemical potential of one N atom, half that of N2.
Energies are in eV and lengths in m unless a name, a comment or an SI formula
shows otherwise.
Rough GaN and N2 parameters serve to size the limits of the estimate.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 40
temperature = 1000.0
torr = const.torr
p_high, p_low = 1e5 * torr, 1e-3 * torr
kT_J = const.k * temperature
kT = kT_J / const.e
log_ratio = np.log(p_high / p_low)
fall = 0.5 * kT * log_ratio

# Rough molecular data: mass number, rotation and vibration in 1/cm, binding.
mass_N = 14.0 * const.atomic_mass
mass_N2 = 2 * mass_N
rotation_cm, vibration_cm, binding_eV = 2.0, 2300.0, 9.8
cm_to_eV = const.h * const.c * 100 / const.e

# Internal partition function by explicit sums; the N nuclei have spin one,
# so even and odd J carry weights 2/3 and 1/3 (nuclear spin factor removed).
J = np.arange(400)
weight = np.where(J % 2 == 0, 2 / 3, 1 / 3)
q_rot = np.sum(weight * (2 * J + 1)
               * np.exp(-rotation_cm * cm_to_eV * J * (J + 1) / kT))
q_vib = np.sum(np.exp(-vibration_cm * cm_to_eV * np.arange(100) / kT))
q_internal = q_rot * q_vib


def thermal_density(mass):
    return (2 * np.pi * mass * kT_J / const.h**2) ** 1.5


z_N2 = thermal_density(mass_N2) * q_internal


def mu_N(pressure):
    """Half the N2 chemical potential, from half a ground-state molecule."""
    return 0.5 * kT * np.log(pressure / (kT_J * z_N2))


# TEST 1: ideal-gas chemical potential and pressure from box energy levels.
def log_box_sum(volume):
    side = volume ** (1 / 3)
    level = const.h**2 / (8 * mass_N2 * side**2)
    n_max = int(np.sqrt(45 * kT_J / level)) + 1
    n = np.arange(1, n_max + 1, dtype=float)
    return 3 * np.log(np.sum(np.exp(-level * n**2 / kT_J)))


molecules = 1000
mu_box = []
for pressure in (p_high, p_low):
    volume = molecules * kT_J / pressure
    # Adding one molecule to a fixed volume changes F by mu.
    mu2 = kT * (np.log(molecules + 1) - log_box_sum(volume)
                - np.log(q_internal))
    mu_box.append(0.5 * mu2)
    step = 1e-3
    slope = (log_box_sum(volume * (1 + step))
             - log_box_sum(volume * (1 - step))) / (2 * step * volume)
    p_box = molecules * kT_J * slope
    # Walls of a 10 nm box alter the pressure by about 0.05 percent.
    assert abs(p_box / pressure - 1) < 1e-3
    # Finite molecule number and walls shift mu by about 0.1 meV.
    assert abs(mu_box[-1] - mu_N(pressure)) < 5e-4
fall_box = mu_box[0] - mu_box[1]
assert abs(fall_box - fall) < 2e-4

# TEST 2: lattice plus finite gas; only atom conservation links the two.
sites, gas_start, site_cost = mp.mpf(10)**10, mp.mpf(10)**12, 2.0


def equilibrium_vacancies(pressure):
    volume = gas_start * kT_J / pressure

    def free_energy(n):
        gas = gas_start + n / 2
        log_ways = (mp.loggamma(sites + 1) - mp.loggamma(n + 1)
                    - mp.loggamma(sites - n + 1))
        log_gas = gas * mp.log(volume * z_N2) - mp.loggamma(gas + 1)
        return n * site_cost / kT - log_ways - log_gas

    low, high = mp.log(10), mp.log(sites / 2)
    for _ in range(70):
        middle = (low + high) / 2
        n = mp.exp(middle)
        if free_energy(n + 1) > free_energy(n - 1):
            high = middle
        else:
            low = middle
    return mp.exp((low + high) / 2)


vac_high = equilibrium_vacancies(p_high)
vac_low = equilibrium_vacancies(p_low)
odds_ratio = float(vac_low / (sites - vac_low)
                   * (sites - vac_high) / vac_high)
fall_lattice = kT * np.log(odds_ratio)
# Discrete counting and slight gas enrichment matter below 0.1 meV.
assert abs(fall_lattice - fall) < 1e-4
assert abs(odds_ratio / np.sqrt(p_high / p_low) - 1) < 1e-3

# TEST 3: charge neutrality with a singly positive vacancy.
gap, mass_e, mass_h = 3.0, 0.2, 1.5
site_density, doping = 4.4e22, 1e17       # per cm^3
cost_at_valence_edge = 1.2                # at p_high
Nc = 2 * thermal_density(mass_e * const.m_e) * 1e-6
Nv = 2 * thermal_density(mass_h * const.m_e) * 1e-6


def neutral_state(cost, donors):
    def charge(ef):
        return (Nv * np.exp(-ef / kT) + donors
                + site_density * np.exp(-(cost + ef) / kT)
                - Nc * np.exp(-(gap - ef) / kT))
    ef = brentq(charge, 0, gap, xtol=1e-13)
    return ef, cost + ef, site_density * np.exp(-(cost + ef) / kT)


mu_change = mu_N(p_low) - mu_N(p_high)


def two_states(cost, donors):
    return neutral_state(cost, donors), neutral_state(cost + mu_change, donors)


doped = two_states(cost_at_valence_edge, doping)
undoped = two_states(cost_at_valence_edge, 0.0)
dominated = two_states(-1.0, 0.0)         # artificial limiting case
fall_doped = doped[0][1] - doped[1][1]
fall_undoped = undoped[0][1] - undoped[1][1]
fall_dominated = dominated[0][1] - dominated[1][1]
assert abs(fall_doped - fall) < 1e-6
assert fall / 2 < fall_undoped < fall
assert abs(fall_dominated - fall / 2) < 1e-4
assert abs(dominated[1][2] / dominated[0][2]
           / (p_high / p_low) ** 0.25 - 1) < 1e-3

# TEST 4: coexistence with liquid Ga, for a rough range of free-energy cost g.
coexistence = []
for g in (0.0, 0.5):
    target = mu_N(const.bar) - g
    log_p = brentq(lambda x: mu_N(np.exp(x)) - target, -40, 30)
    p_eq = np.exp(log_p)
    assert abs(p_eq / (const.bar * np.exp(-2 * g / kT)) - 1) < 1e-8
    limited = mu_N(p_high) - mu_N(max(p_low, p_eq))
    coexistence.append((g, p_eq / torr, limited))

# Sizes of neglected effects.
lj_depth_K, lj_size = 95.0, 0.37          # K and nm


def virial_integrand(r):
    s6 = (lj_size / r) ** 6
    u = 4 * lj_depth_K / temperature * (s6**2 - s6)
    return -2 * np.pi * np.expm1(-u) * r**2


virial = (quad(virial_integrand, 0.05, 1.0, limit=200)[0]
          + quad(virial_integrand, 1.0, 50.0, limit=200)[0]
          + 2 * np.pi * 0.05**3 / 3)      # nm^3; core fully excluded
gas_shift = 0.5 * virial * 1e-27 * (p_high - p_low) / const.e
nonideal = virial * 1e-27 * p_high / kT_J
formula_volume = 0.023                    # nm^3
solid_work = formula_volume * 1e-27 * (p_high - p_low) / const.e
z_N = 4 * thermal_density(mass_N)
K_dissociation = kT_J * z_N**2 / z_N2 * np.exp(-binding_eV / kT)
atom_ratio = np.sqrt(K_dissociation / p_low)
assert nonideal < 0.1 and atom_ratio < 1e-10
assert gas_shift < 0.01 * fall and solid_work < 0.01 * fall


def show(label, value, unit="", digits=".4g"):
    print(f"{label}: {value:{digits}} {unit}".rstrip())


show("temperature", temperature, "K")
show("upper N2 pressure", p_high / torr, "Torr")
show("lower N2 pressure", p_low / torr, "Torr")
show("thermal energy kT", kT, "eV", ".5f")
show("ln(p_high/p_low)", log_ratio, "", ".4f")
show("fall D, formula", fall, "eV", ".4f")
show("fall D, formula", fall * const.e / const.physical_constants[
    "Hartree energy"][0], "hartree", ".5f")
show("fall per pressure decade", fall / 8, "eV", ".4f")
show("fall from box levels", fall_box, "eV", ".4f")
show("fall from lattice plus gas", fall_lattice, "eV", ".4f")
show("vacancy odds ratio, lattice plus gas", odds_ratio, "", ".5g")
show("mu_N at upper pressure (from half N2 ground state)",
     mu_N(p_high), "eV", ".3f")
show("mu_N at lower pressure (same zero)", mu_N(p_low), "eV", ".3f")
print("-- Fermi level; rough GaN model inputs --")
show("band gap when hot", gap, "eV")
show("electron mass", mass_e, "electron masses")
show("hole mass", mass_h, "electron masses")
show("N site density", site_density, "cm^-3")
show("donor doping", doping, "cm^-3")
show("V_N(+) cost at valence edge, upper pressure",
     cost_at_valence_edge, "eV")
show("conduction-band density Nc", Nc, "cm^-3", ".3g")
for name, states in (("doped", doped), ("undoped", undoped)):
    for place, state in zip(("upper p", "lower p"), states):
        print(f"{name}, {place}: E_F {state[0]:.3f} eV, "
              f"E_f {state[1]:.3f} eV, [V+] {state[2]:.2e} cm^-3")
show("fall, doped", fall_doped, "eV", ".4f")
show("fall, undoped", fall_undoped, "eV", ".4f")
show("fall, vacancy-dominated limit", fall_dominated, "eV", ".4f")
print("-- liquid Ga limit; g is a rough bracket --")
for g, p_eq, limited in coexistence:
    print(f"g {g:.1f} eV: coexistence {p_eq:.2g} Torr, "
          f"fall with liquid Ga {limited:.3f} eV")
print("-- other neglected effects --")
show("rough Lennard-Jones depth / k", lj_depth_K, "K")
show("rough Lennard-Jones diameter", lj_size, "nm")
show("second virial coefficient", virial, "nm^3", ".3f")
show("relative non-ideality at upper pressure", nonideal, "", ".3f")
show("extra fall from non-ideal gas", gas_shift * 1e3, "meV", ".2f")
show("rough GaN formula volume", formula_volume, "nm^3")
show("scale of solid p-V work", solid_work * 1e3, "meV", ".2f")
show("rough N2 binding energy", binding_eV, "eV")
show("N/N2 pressure ratio at lower pressure", atom_ratio, "", ".1e")
show("change of D for 10 K error in common T",
     10 * fall / temperature * 1e3, "meV", ".2f")
print("every check passed")
```

Running it gives:

```
temperature: 1000 K
upper N2 pressure: 1e+05 Torr
lower N2 pressure: 0.001 Torr
thermal energy kT: 0.08617 eV
ln(p_high/p_low): 18.4207
fall D, formula: 0.7937 eV
fall D, formula: 0.02917 hartree
fall per pressure decade: 0.0992 eV
fall from box levels: 0.7938 eV
fall from lattice plus gas: 0.7937 eV
vacancy odds ratio, lattice plus gas: 10000
mu_N at upper pressure (from half N2 ground state): -0.815 eV
mu_N at lower pressure (same zero): -1.609 eV
-- Fermi level; rough GaN model inputs --
band gap when hot: 3 eV
electron mass: 0.2 electron masses
hole mass: 1.5 electron masses
N site density: 4.4e+22 cm^-3
donor doping: 1e+17 cm^-3
V_N(+) cost at valence edge, upper pressure: 1.2 eV
conduction-band density Nc: 1.37e+19 cm^-3
doped, upper p: E_F 2.576 eV, E_f 3.776 eV, [V+] 4.09e+03 cm^-3
doped, lower p: E_F 2.576 eV, E_f 2.983 eV, [V+] 4.09e+07 cm^-3
undoped, upper p: E_F 1.630 eV, E_f 2.830 eV, [V+] 2.40e+08 cm^-3
undoped, lower p: E_F 1.668 eV, E_f 2.074 eV, [V+] 1.55e+12 cm^-3
fall, doped: 0.7937 eV
fall, undoped: 0.7559 eV
fall, vacancy-dominated limit: 0.3968 eV
-- liquid Ga limit; g is a rough bracket --
g 0.0 eV: coexistence 7.5e+02 Torr, fall with liquid Ga 0.211 eV
g 0.5 eV: coexistence 0.0068 Torr, fall with liquid Ga 0.711 eV
-- other neglected effects --
rough Lennard-Jones depth / k: 95 K
rough Lennard-Jones diameter: 0.37 nm
second virial coefficient: 0.050 nm^3
relative non-ideality at upper pressure: 0.048
extra fall from non-ideal gas: 2.07 meV
rough GaN formula volume: 0.023 nm^3
scale of solid p-V work: 1.91 meV
rough N2 binding energy: 9.8 eV
N/N2 pressure ratio at lower pressure: 2.0e-19
change of D for 10 K error in common T: 7.94 meV
every check passed
```
